**Numerical test of the Pauli-repulsion dipole of two Gaussians**

The program tests p_z = −2eR [S²/(1 − S²)] (α − β)/(α + β) for two doubly occupied s Gaussians with exponents α (at z = 0) and β (at z = R) and overlap S. It orthogonalizes the orbitals numerically by the Löwdin and Gram–Schmidt schemes and asserts that the overlap and dipole agree with the closed formulas and that the total charge is unchanged, for five sets of parameters. It also asserts that an explicitly antisymmetrized two-electron function gives the same density, that the dipole divided by R scales as the second power of the overlap when the overlap is small, and that integrating the Poisson equation gives the same potential step. For α = 80 nm⁻², β = 40 nm⁻² and R = 0.25 nm, the output shows S = 0.173 and p_z = −0.00514 e nm. For equal exponents of 60 nm⁻² the dipole is zero to rounding error. At one pair per site of a triangular lattice with period 0.32 nm, the frozen-orbital step is −1.05 V. Separate estimates cover neighbouring orbitals, exponential tails, depolarization, thermal motion and charge transfer. The depolarization estimate, roughly −0.30 V, includes only the field of the other pairs' dipoles. It leaves out each pair's response to its own Pauli charge, which can change the dipole strongly, so it is not a reliable value for the step after relaxation.

## Verification by program

```python
"""
Pauli dipole of two doubly occupied, overlapping s Gaussians.
Result under test:
    p_z = -2 e R S^2/(1-S^2) * (alpha-beta)/(alpha+beta)
alpha, beta : exponents in exp(-exponent*r^2), nm^-2
R           : distance, nm; alpha sits at z=0 and beta at z=R
S           : overlap of the two normalized Gaussians
p_z         : dipole after orthogonalization minus dipole before, e nm
The tight orbital models a semiconductor, the diffuse one a metal.
Lengths are in nm and charges in e unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal


def overlap_formula(alpha, beta, R):
    total = alpha + beta
    return (2*np.sqrt(alpha*beta)/total)**1.5*np.exp(-alpha*beta*R**2/total)


def dipole_formula(alpha, beta, R):
    s2 = overlap_formula(alpha, beta, R)**2
    return -2*R*s2/(1 - s2)*(alpha - beta)/(alpha + beta)


def cylinder_grid(alpha, beta, R, nz=140, nr=70):
    """Gauss-Legendre points and volume weights for axial functions."""
    reach = 6/np.sqrt(min(alpha, beta))
    x, wx = np.polynomial.legendre.leggauss(nz)
    y, wy = np.polynomial.legendre.leggauss(nr)
    z = R/2 + (R/2 + reach)*x
    rho = reach*(y + 1)/2
    weight = np.outer(wx*(R/2 + reach), wy*reach/2*2*np.pi*rho)
    zz, rr = np.meshgrid(z, rho, indexing="ij")
    return rr.ravel(), zz.ravel(), weight.ravel()


def gaussian(exponent, centre, rho, z):
    return (2*exponent/np.pi)**0.75*np.exp(-exponent*(rho**2 + (z-centre)**2))


def orthogonalizer(matrix, method):
    if method == "lowdin":
        values, vectors = np.linalg.eigh(matrix)
        return vectors @ np.diag(values**-0.5) @ vectors.T
    return np.linalg.inv(np.linalg.cholesky(matrix))


def numerical_pair(alpha, beta, R, method="lowdin", nz=140, nr=70):
    """Orthogonalize on the grid; return overlap, charge change, dipole."""
    rho, z, w = cylinder_grid(alpha, beta, R, nz, nr)
    g = np.array([gaussian(alpha, 0, rho, z), gaussian(beta, R, rho, z)])
    matrix = (g*w) @ g.T
    phi = orthogonalizer(matrix, method) @ g
    change = 2*np.sum(phi**2, axis=0) - 2*np.sum(g**2, axis=0)
    return matrix[0, 1], np.sum(w*change), -np.sum(w*z*change)


# Closed formula against numerical orthogonalization
cases = [(80, 40, 0.25), (40, 80, 0.25), (60, 60, 0.25),
         (100, 25, 0.30), (50, 45, 0.15)]
largest_error = 0.0
for case in cases:
    for method in ("lowdin", "schmidt"):
        s_num, charge, p_num = numerical_pair(*case, method=method)
        assert abs(s_num - overlap_formula(*case)) < 1e-8
        assert abs(charge) < 1e-7
        error = abs(p_num - dipole_formula(*case))
        assert error < 1e-8
        largest_error = max(largest_error, error)
p_equal = numerical_pair(60, 60, 0.25)[2]
assert abs(p_equal) < 1e-10

# Example parameters
alpha, beta, R = 80.0, 40.0, 0.25
period = 0.32
temperature = 300.0
spring = 50.0
S, _, p = numerical_pair(alpha, beta, R)
leading = -2*R*S**2*(alpha - beta)/(alpha + beta)
assert p < 0

# Density from the antisymmetric two-particle function of one spin
rho, z, w = cylinder_grid(alpha, beta, R, 60, 30)
ga = gaussian(alpha, 0, rho, z)
gb = gaussian(beta, R, rho, z)
pair_density = (np.outer(ga, gb) - np.outer(gb, ga))**2
one_body = pair_density @ w
n_determinant = 4*one_body/np.sum(w*one_body)
g = np.array([ga, gb])
X = orthogonalizer((g*w) @ g.T, "lowdin")
n_orthogonal = 2*np.sum((X @ g)**2, axis=0)
density_error = np.max(abs(n_determinant-n_orthogonal))/n_orthogonal.max()
assert density_error < 1e-9
p_determinant = -np.sum(w*z*(n_determinant - 2*ga**2 - 2*gb**2))
assert abs(p_determinant - dipole_formula(alpha, beta, R)) < 1e-7

# Centre of the product distribution and loss of density at that centre
rho, z, w = cylinder_grid(alpha, beta, R)
product = gaussian(alpha, 0, rho, z)*gaussian(beta, R, rho, z)
centre = np.sum(w*z*product)/np.sum(w*product)
assert abs(centre - beta*R/(alpha + beta)) < 1e-9
at_centre = np.array([gaussian(alpha, 0, 0, centre),
                      gaussian(beta, R, 0, centre)])
X = orthogonalizer(np.array([[1, S], [S, 1]]), "lowdin")
density_before = 2*np.sum(at_centre**2)
density_after = 2*np.sum((X @ at_centre)**2)
assert density_after < density_before

# Power of the overlap, from quadrature dipoles only
distances = [0.25, 0.35, 0.45]
scan = [numerical_pair(alpha, beta, d) for d in distances]
power = (np.log(scan[1][2]/distances[1]*distances[2]/scan[2][2])
         / np.log(scan[1][0]/scan[2][0]))
assert abs(power - 2) < 0.005

# Potential step from the plane-averaged Poisson equation
site_density = 2/(np.sqrt(3)*period**2)
e_over_eps0 = const.e/(const.epsilon_0*1e-9)
step = site_density*p*e_over_eps0
z_line = np.linspace(-1.0, R + 1.0, 2251)
y, wy = np.polynomial.legendre.leggauss(70)
radius = (y + 1)/2
radial_weight = wy/2*2*np.pi*radius
zz, rr = np.meshgrid(z_line, radius, indexing="ij")
g1, g2 = gaussian(alpha, 0, rr, zz), gaussian(beta, R, rr, zz)
f1 = X[0, 0]*g1 + X[0, 1]*g2
f2 = X[1, 0]*g1 + X[1, 1]*g2
line_change = (2*(f1**2 + f2**2 - g1**2 - g2**2)) @ radial_weight
field = cumulative_trapezoid(-site_density*line_change*e_over_eps0,
                             z_line, initial=0)
potential = -cumulative_trapezoid(field, z_line, initial=0)
step_poisson = potential[-1] - potential[0]
assert abs(step_poisson/step - 1) < 1e-4


# Neglected effect: overlaps with every neighbour in two periodic layers
def layer_dipole(alpha, beta, R, period, size):
    """Dipole per cell, atop stacking, size x size periodic supercell."""
    a1 = period*np.array([1.0, 0.0])
    a2 = period*np.array([0.5, np.sqrt(3)/2])
    sites = np.array([i*a1 + j*a2 for i in range(size) for j in range(size)])
    difference = sites[:, None, :] - sites[None, :, :]

    def block(e1, e2, height):
        result = np.zeros((size**2, size**2))
        for i in range(-2, 3):
            for j in range(-2, 3):
                d = difference + size*(i*a1 + j*a2)
                distance = np.sqrt(np.sum(d**2, axis=2) + height**2)
                result += overlap_formula(e1, e2, distance)
        return result

    aa, bb = block(alpha, alpha, 0), block(beta, beta, 0)
    ab = block(alpha, beta, R)
    matrix = np.block([[aa, ab], [ab.T, bb]])
    mixed = ab*beta*R/(alpha + beta)
    z_matrix = np.block([[0*aa, mixed], [mixed.T, R*bb]])
    moment = 2*np.sum(np.linalg.inv(matrix)*z_matrix)/size**2
    return -(moment - 2*R)


assert abs(layer_dipole(alpha, beta, R, 2.0, 3) - p) < 1e-8
p_layer_small = layer_dipole(alpha, beta, R, period, 6)
p_layer = layer_dipole(alpha, beta, R, period, 8)
step_layer = site_density*p_layer*e_over_eps0
layer_shift = site_density*(p_layer - p_layer_small)*e_over_eps0
assert abs(layer_shift) < 1e-3


# Neglected effect: exponential tails, same rms radius as the Gaussians
def slater_integrals(za, zb, R):
    """Overlap and z matrix element in prolate spheroidal coordinates."""
    c, d = (za + zb)*R/2, (za - zb)*R/2
    x, wx = np.polynomial.laguerre.laggauss(20)
    nu, wn = np.polynomial.legendre.leggauss(40)
    mu = (1 + x/c)[:, None]
    weight = np.outer(wx*np.exp(-c)/c, wn*np.exp(-d*nu))
    weight = weight*2*np.pi*(R/2)**3*(mu**2 - nu**2)
    weight = weight*(za*zb)**1.5/np.pi
    return np.sum(weight), np.sum(weight*R/2*(1 + mu*nu))


za, zb = 2*np.sqrt(alpha), 2*np.sqrt(beta)
s_same, z_same = slater_integrals(za, za, R)
x = za*R
assert abs(s_same - np.exp(-x)*(1 + x + x**2/3)) < 1e-10
assert abs(z_same - s_same*R/2) < 1e-10
S_exp, z_exp = slater_integrals(za, zb, R)
ra, rb = np.sqrt(rho**2 + z**2), np.sqrt(rho**2 + (z - R)**2)
slater_product = (za*zb)**1.5/np.pi*np.exp(-za*ra - zb*rb)
assert abs(np.sum(w*slater_product)/S_exp - 1) < 5e-3
assert abs(np.sum(w*z*slater_product)/z_exp - 1) < 5e-3
p_exp = -2/(1 - S_exp**2)*(S_exp**2*R - 2*S_exp*z_exp)
step_exp = site_density*p_exp*e_over_eps0

# Neglected effect: depolarization by the dipoles of the other pairs, with
# two electrons in each harmonic well; the response of a pair to its own
# Pauli charge is left out
bohr = const.physical_constants["Bohr radius"][0]*1e9


def polarizability_volume(exponent):
    return 1/(2*bohr*exponent**2)


for exponent in (alpha, beta):
    b = exponent*bohr**2
    omega, force = 2*b, 1e-3
    x = np.linspace(-7/np.sqrt(b), 7/np.sqrt(b), 1601)
    h = x[1] - x[0]
    _, vector = eigh_tridiagonal(
        1/h**2 + 0.5*omega**2*x**2 + force*x,
        -0.5/h**2*np.ones(len(x) - 1), select="i", select_range=(0, 0))
    probability = vector[:, 0]**2
    mean = np.sum(probability*x)
    variance = np.sum(probability*(x - mean)**2)
    assert abs(variance*4*b - 1) < 1e-3
    numerical_volume = -2*mean/force*bohr**3
    assert abs(numerical_volume/polarizability_volume(exponent) - 1) < 1e-3


def triangular_sum(cutoff):
    """Sum of (period/r)^3 over other sites, with a continuum tail."""
    n = int(1.2*cutoff) + 2
    i, j = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    r2 = (i**2 + j**2 + i*j).astype(float)
    inside = (r2 > 0) & (r2 < cutoff**2)
    return np.sum(r2[inside]**-1.5) + 2*np.pi*2/np.sqrt(3)/cutoff


lattice_sum = triangular_sum(300)
assert abs(lattice_sum - triangular_sum(150)) < 2e-3
volume_a, volume_b = polarizability_volume(alpha), polarizability_volume(beta)
reduction = 1 + (volume_a + volume_b)*lattice_sum/period**3
step_depolarized = step/reduction

# Neglected effect: classical thermal motion of the contact distance
sigma = np.sqrt(const.k*temperature/spring)*1e9
x, wx = np.polynomial.hermite.hermgauss(20)
p_thermal = np.sum(wx*dipole_formula(alpha, beta, R + np.sqrt(2)*sigma*x))
p_thermal /= np.sqrt(np.pi)
step_thermal = site_density*p_thermal*e_over_eps0
step_longer = (site_density*numerical_pair(alpha, beta, R + 0.01)[2]
               * e_over_eps0)

debye_per_e_nm = const.e*1e-9/(1e-21/const.c)
returned = 2*S**2/(1 - S**2)

print("INPUTS (round model values; rough metal/GaN regime)")
print(f"tight exponent alpha = {alpha:.1f} nm^-2")
print(f"diffuse exponent beta = {beta:.1f} nm^-2")
print(f"rms radius, tight = {np.sqrt(3/(4*alpha)):.4f} nm")
print(f"rms radius, diffuse = {np.sqrt(3/(4*beta)):.4f} nm")
print(f"distance R = {R:.2f} nm")
print(f"lateral period = {period:.2f} nm")
print(f"site density = {site_density:.3f} nm^-2")
print("PAIR")
print(f"overlap S = {S:.5f}")
print(f"S squared = {S**2:.6f}")
print(f"product centre from tight site = {centre:.5f} nm")
print(f"electrons removed from product = {2*returned:.5f}")
print(f"electrons returned to each site = {returned:.5f}")
print(f"density at product centre before = {density_before:.2f} nm^-3")
print(f"density at product centre after = {density_after:.2f} nm^-3")
print(f"dipole p_z = {p:.6f} e nm")
print(f"dipole p_z = {p*debye_per_e_nm:.4f} D")
print(f"leading S^2 term of p_z = {leading:.6f} e nm")
print(f"dipole for equal exponents 60 nm^-2 = {abs(p_equal):.1e} e nm (abs)")
print(f"largest formula error = {largest_error:.1e} e nm")
print(f"determinant density error / peak = {density_error:.1e}")
print("EXPONENT SCAN at alpha = 80 nm^-2, R = 0.25 nm")
for b in (40, 60, 80, 100):
    s_b, _, p_b = numerical_pair(alpha, b, R)
    shown = 0.0 if abs(p_b) < 1e-10 else p_b
    print(f"beta {b} nm^-2: S = {s_b:.5f}, p_z = {shown:.6f} e nm")
print("DISTANCE SCAN at alpha = 80, beta = 40 nm^-2")
for d, (s_d, _, p_d) in zip(distances, scan):
    print(f"R {d:.2f} nm: S = {s_d:.5f}, p/(e R S^2) = {p_d/d/s_d**2:.5f}")
print(f"fitted power of S = {power:.4f}")
print("INTERFACE")
print(f"potential step, metal minus semiconductor = {step:.4f} V")
print(f"same step from Poisson integration = {step_poisson:.4f} V")
print(f"electron energy rise on metal side = {-step:.4f} eV")
print(f"mean field, step/R = {abs(step)/R*10:.1f} MV/cm")
print("NEGLECTED EFFECTS, each taken alone")
print(f"step with all layer overlaps, atop stacking only = {step_layer:.4f} V")
print(f"supercell shift, 6x6 to 8x8 = {layer_shift:.1e} V")
print(f"overlap with exponential tails = {S_exp:.5f}")
print(f"step with exponential tails = {step_exp:.4f} V")
print(f"polarizability volume, tight = {volume_a:.5f} nm^3")
print(f"polarizability volume, diffuse = {volume_b:.5f} nm^3")
print(f"triangular dipole sum = {lattice_sum:.3f}")
print(f"depolarization divisor (rough) = {reduction:.2f}")
print(f"step depolarized by other pairs only (rough) = {step_depolarized:.3f} V")
print(f"temperature = {temperature:.0f} K, spring = {spring:.0f} N/m (rough)")
print(f"thermal rms change of R = {sigma:.5f} nm")
print(f"thermally averaged step = {step_thermal:.4f} V")
print(f"step with R longer by 0.01 nm = {step_longer:.4f} V")
print(f"charge transfer giving equal |p| = {abs(p)/R:.5f} e per pair")
print("finished without a failed check")
```

Printed output:

```
INPUTS (round model values; rough metal/GaN regime)
tight exponent alpha = 80.0 nm^-2
diffuse exponent beta = 40.0 nm^-2
rms radius, tight = 0.0968 nm
rms radius, diffuse = 0.1369 nm
distance R = 0.25 nm
lateral period = 0.32 nm
site density = 11.276 nm^-2
PAIR
overlap S = 0.17291
S squared = 0.029897
product centre from tight site = 0.08333 nm
electrons removed from product = 0.12327
electrons returned to each site = 0.06164
density at product centre before = 267.15 nm^-3
density at product centre after = 246.28 nm^-3
dipole p_z = -0.005136 e nm
dipole p_z = -0.2467 D
leading S^2 term of p_z = -0.004983 e nm
dipole for equal exponents 60 nm^-2 = 2.8e-15 e nm (abs)
largest formula error = 4.1e-15 e nm
determinant density error / peak = 7.9e-16
EXPONENT SCAN at alpha = 80 nm^-2, R = 0.25 nm
beta 40 nm^-2: S = 0.17291, p_z = -0.005136 e nm
beta 60 nm^-2: S = 0.11552, p_z = -0.000966 e nm
beta 80 nm^-2: S = 0.08208, p_z = 0.000000 e nm
beta 100 nm^-2: S = 0.06160, p_z = 0.000212 e nm
DISTANCE SCAN at alpha = 80, beta = 40 nm^-2
R 0.25 nm: S = 0.17291, p/(e R S^2) = -0.68721
R 0.35 nm: S = 0.03491, p/(e R S^2) = -0.66748
R 0.45 nm: S = 0.00413, p/(e R S^2) = -0.66668
fitted power of S = 2.0006
INTERFACE
potential step, metal minus semiconductor = -1.0481 V
same step from Poisson integration = -1.0481 V
electron energy rise on metal side = 1.0481 eV
mean field, step/R = 41.9 MV/cm
NEGLECTED EFFECTS, each taken alone
step with all layer overlaps, atop stacking only = -1.0734 V
supercell shift, 6x6 to 8x8 = -3.5e-06 V
overlap with exponential tails = 0.21525
step with exponential tails = -1.2394 V
polarizability volume, tight = 0.00148 nm^3
polarizability volume, diffuse = 0.00591 nm^3
triangular dipole sum = 11.034
depolarization divisor (rough) = 3.49
step depolarized by other pairs only (rough) = -0.301 V
temperature = 300 K, spring = 50 N/m (rough)
thermal rms change of R = 0.00910 nm
thermally averaged step = -1.0675 V
step with R longer by 0.01 nm = -0.8244 V
charge transfer giving equal |p| = 0.02055 e per pair
finished without a failed check
```
